# Frequency Spacing and Nyquist Limit of a Sampled Resist Edge

## Problem

The position $u(x)$ of a printed resist edge, measured across the line, is recorded at points along the line,

$$x_n=n\Delta,\qquad n=0,1,\dots,N-1,\qquad \Delta=1\ \text{nm},\quad N=2000 .$$

Each point stands for one cell of length $\Delta$, so the record length is $L=N\Delta=2000$ nm. Frequencies $f$ are counted in cycles per nm.

(a) By how much must two complex waves differ in frequency to be orthogonal on these points? What spacing does this give the discrete Fourier frequencies, and what changes if both end points are counted?

(b) What is the highest frequency that the samples can distinguish from lower ones? Where does a ripple of frequency 0.8/nm appear?

(c) What is lost at that highest frequency itself? Show that the number of independent waves equals the number of data.

(d) How is the variance of the record obtained from its Fourier power?

(e) Let the edge be random with zero mean and covariance $\sigma^2e^{-|r|/\xi}$ between points a distance $r$ apart, with $\sigma=1.5$ nm and $\xi=20$ nm. How much variance lies above the limit found in (b), what does sampling do to it, and how much variance is lost when the mean of the record is subtracted?

(f) Each point carries an independent detection error of rms size $\sigma_n=0.5$ nm, and the microscope beam averages the edge along the line with a Gaussian weight of standard deviation $s=1$ nm. Up to what frequency does the edge stand above the noise?

## Solution

### (a) The frequency spacing

Take two complex waves whose frequencies differ by $\delta$. Their overlap on the sample points is a geometric sum with ratio $q=e^{2\pi i\delta\Delta}$:

$$S(\delta)=\sum_{n=0}^{N-1}q^n=\frac{1-q^N}{1-q}.$$

Taking half of each phase out of the numerator and the denominator, with $1-e^{i\alpha}=-2i\,e^{i\alpha/2}\sin(\alpha/2)$, gives

$$S(\delta)=e^{i\pi\delta(N-1)\Delta}\,\frac{\sin(\pi\delta N\Delta)}{\sin(\pi\delta\Delta)} .$$

At $\delta=0$ the overlap is $N$. As $\delta$ grows, the numerator first vanishes at $\pi\delta N\Delta=\pi$, where the denominator is $\sin(\pi/N)\neq0$. The waves therefore first become orthogonal at

$$\delta=\frac1{N\Delta}=\frac1L=\frac1{2000\ \text{nm}}=0.0005/\text{nm},$$

which is 0.5 cycles per micrometre. The discrete Fourier frequencies $f_k=k/L$ have this spacing. Physically, two waves separated by $1/L$ slip by one full cycle relative to each other over the record. The longest non-constant wave on the grid has a wavelength of 2000 nm.

An edge need not contain only grid frequencies. A complex wave halfway between two of them has $\delta=1/(2L)$ from each, and the fraction of its power in each neighbour is

$$\frac{|S|^2}{N^2}=\frac{1}{N^2\sin^2(\pi/2N)}\simeq\frac4{\pi^2}\simeq0.405 ,$$

since $\sin(\pi/2N)\simeq\pi/2N$ for large $N$. The remaining 19% is spread over more distant frequencies. Appending zeros to the record evaluates the transform on a finer grid, but $S(\delta)$ still contains the same $N$ measured terms. Its width, and hence the resolution, is unchanged.

If a 2000 nm line is sampled at both ends, there are 2001 points. The transform then assigns the record a length of 2001 cells, and the spacing is $1/(2001\ \text{nm})=0.00049975$/nm. The difference is small, but it depends on the stated convention.

### (b) The highest distinguishable frequency

For a real wave $u_n=A\cos(n\theta+\varphi)$ with $\theta=2\pi f\Delta$, the addition formula gives

$$u_{n+1}+u_{n-1}=2\cos\theta\;u_n .$$

The samples thus determine $\cos\theta$, provided that they are not all zero. On $0\le\theta\le\pi$ the cosine takes each value once, so $f$ is determined if it is known to lie in

$$0\le f\le f_N,\qquad f_N=\frac1{2\Delta}=\frac1{2\times1\ \text{nm}}=0.5/\text{nm}.$$

This is the Nyquist limit, equal to 500 cycles per micrometre and to a wavelength of 2 nm. It depends on the pitch $\Delta$, whereas the spacing depends on the length $L$. Lengthening the record at fixed pitch refines the grid without raising the limit.

Above the limit a wave has a lower-frequency partner with the same samples. Because $2\pi n$ is a whole number of turns,

$$\cos\!\left[2\pi\left(\frac1\Delta-f\right)n\Delta+\varphi\right]
=\cos(2\pi n-2\pi fn\Delta+\varphi)
=\cos(2\pi fn\Delta-\varphi).$$

The frequency is reflected about $f_N$ and the phase changes sign. A ripple at 0.8/nm therefore appears at $1-0.8=0.2$/nm. Its true wavelength is 1.25 nm and its apparent wavelength is 5 nm. Point sampling leaves the amplitude unchanged: without blur, a ripple of 0.3 nm is still seen as 0.3 nm. Nothing in the samples themselves reveals the substitution.

In angular wavenumber, $2\pi f$, the spacing is 0.0031416 rad/nm and the limit is 3.1416 rad/nm. A factor of $2\pi$ enters if the two conventions are mixed.

### (c) The limit itself, and the count of waves

At $f=f_N$ the phase advances by $\pi$ per sample. Since $\sin(\pi n)=0$,

$$A\cos(\pi n+\varphi)=A\cos\varphi\,(-1)^n .$$

The samples give the product $A\cos\varphi$, not $A$ and $\varphi$ separately. A wave of amplitude 1 nm and phase $60^\circ$ looks the same as one of amplitude 0.5 nm and phase zero. With phase $90^\circ$ it disappears. Full recovery therefore requires frequencies strictly below the limit.

On the grid, $f_N=k/L$ with $k=N/2=1000$. The real waves are

- one constant, for $k=0$;
- a cosine and a sine for each $k=1,\dots,999$;
- one alternating wave, for $k=1000$.

Their number is $1+2\times999+1=2000$, spread over 1001 non-negative frequencies. To see that they are independent, write the product of two cosines as

$$\cos\alpha_k\cos\alpha_l=\tfrac12\left[\cos(\alpha_k-\alpha_l)+\cos(\alpha_k+\alpha_l)\right],\qquad \alpha_k=\frac{2\pi kn}{N}.$$

Summed over $n$, each term is the real part of $S$ at a multiple of $1/L$. It vanishes unless $k-l$ or $k+l$ is a multiple of $N$. For different $k,l$ between 0 and $N/2$ neither is. Products of two sines contain the same two terms with a relative minus sign, and products of a sine and a cosine contain imaginary parts of $S$, which vanish at all these frequencies. The 2000 waves are therefore orthogonal, and they represent any 2000 data.

With 2001 points the number of data is odd. The highest grid frequency is then $1000/2001=0.49975$/nm, and the Nyquist limit, still 0.5/nm, falls between grid points.

### (d) From Fourier power to variance

Define

$$U_k=\sum_{n=0}^{N-1}u_ne^{-2\pi ikn/N},\qquad P_k=\frac{\Delta}{N}|U_k|^2 .$$

Here $P_k$ is a power spectral density, with unit nm³. Summing over all $k$,

$$\sum_{k=0}^{N-1}|U_k|^2=\sum_{n,m}u_nu_m\sum_{k=0}^{N-1}e^{-2\pi ik(n-m)/N}=N\sum_nu_n^2,$$

because the inner sum is $N$ for $n=m$ and zero otherwise. The term $k=0$ is $U_0=N\bar u$, where $\bar u$ is the mean of the record. Removing it and dividing by $N^2$ gives

$$\frac1{N^2}\sum_{k\ne0}|U_k|^2=\frac1N\sum_nu_n^2-\bar u^2 .$$

The right side is the variance about the mean. Since $P_k/L=|U_k|^2/N^2$, the variance is the sum of $P_k$ times the frequency spacing. For real data $U_{N-k}=U_k^*$, so the frequencies between zero and the limit occur in pairs:

$$\text{variance}=\frac1L\left[2\sum_{k=1}^{N/2-1}P_k+P_{N/2}\right].$$

The Nyquist term has no partner and counts once.

### (e) A random edge

**Variance above the limit.** The spectrum of the continuous edge is the Fourier transform of its covariance. The two halves of the integral are complex conjugates, so

$$P(f)=2\sigma^2\,\mathrm{Re}\int_0^\infty e^{-r/\xi-2\pi ifr}\,dr
=2\sigma^2\,\mathrm{Re}\frac{\xi}{1+2\pi if\xi}
=\frac{2\sigma^2\xi}{1+(2\pi f\xi)^2}.$$

The fraction of the variance at $|f|>f_N$ follows with $t=2\pi f\xi$ and $df=dt/(2\pi\xi)$:

$$\frac2{\sigma^2}\int_{f_N}^{\infty}P\,df=\frac2\pi\int_{\pi\xi/\Delta}^{\infty}\frac{dt}{1+t^2}
=\frac2\pi\arctan\frac{\Delta}{\pi\xi}.$$

For $\Delta/(\pi\xi)=1/62.8$ this is 1.01%.

**Folding.** This part is not removed by sampling. The covariance at separation $m\Delta$ is

$$\sigma^2a^{|m|}=\int_{-\infty}^{\infty}P(f)e^{2\pi ifm\Delta}df,\qquad a=e^{-\Delta/\xi}=0.951229 .$$

The exponential repeats when $f$ changes by $1/\Delta$. The integral can therefore be cut into pieces of that length and stacked on one interval, where the spectrum becomes $P_s(f)=\sum_jP(f+j/\Delta)$. The numbers $\sigma^2a^{|m|}$ are the Fourier coefficients of $P_s$, so with $z=ae^{-i\theta}$

$$P_s=\sigma^2\Delta\left[1+2\,\mathrm{Re}\frac{z}{1-z}\right]
=\sigma^2\Delta\,\mathrm{Re}\frac{1+z}{1-z}
=\frac{\sigma^2\Delta(1-a^2)}{1-2a\cos\theta+a^2}.$$

At the limit $\cos\theta=-1$, and the two spectra are

$$P(f_N)=\frac{2(1.5)^2(20)}{1+(62.83)^2}=0.0228\ \text{nm}^3,\qquad
P_s(f_N)=\sigma^2\Delta\frac{1-a}{1+a}=0.0562\ \text{nm}^3 .$$

Their ratio is 2.47. For $\xi\gg\Delta$, $(1-a)/(1+a)\simeq\Delta/2\xi$ and $P(f_N)\simeq2\sigma^2\Delta^2/(\pi^2\xi)$, so the ratio tends to $\pi^2/4$. A small folded variance can thus more than double the spectrum near the limit, where the edge has little power of its own. In the opposite limit, $\xi\ll\Delta$, $a$ tends to zero and $P_s$ becomes flat at $\sigma^2\Delta$. Nearly all the variance then lies above the limit, and the samples retain its size but not its true frequencies.

**Variance lost with the mean.** There are $N-m$ pairs of points at each positive separation $m$, so

$$\frac{\langle\bar u^2\rangle}{\sigma^2}=\frac1{N^2}\left[N+2\sum_{m=1}^{N-1}(N-m)a^m\right].$$

The weight $N-m$ counts how often $a^m$ occurs in the partial sums $\sum_{m=1}^{j}a^m$ with $j\le N-1$. Hence

$$\sum_{m=1}^{N-1}(N-m)a^m=\sum_{j=0}^{N-1}\frac{a(1-a^j)}{1-a}
=\frac{Na}{1-a}-\frac{a(1-a^N)}{(1-a)^2},$$

and, using $1+2a/(1-a)=(1+a)/(1-a)$,

$$\frac{\langle\bar u^2\rangle}{\sigma^2}=\frac{1+a}{N(1-a)}-\frac{2a(1-a^N)}{N^2(1-a)^2}
=0.0200-0.0002=0.0198 .$$

The expected variance about the mean is smaller than $\sigma^2$ by 1.98%, and its square root is 1.485 nm instead of 1.5 nm. The leading term is about $2\xi/L$, so a longer record reduces this loss, while a finer pitch at fixed length hardly changes it once the pitch is well below $\xi$.

**Leakage.** The same pair count gives the covariance a weight $1-|m|/N$ in the expected $P_k$. The correction to $P_s$ is $-(\sigma^2\Delta/N)\sum_m|m|a^{|m|}\cos m\theta$. At the limit the sum is $-2a/(1+a)^2$, and dividing by $P_s(f_N)$ gives a relative change of $+2a/[N(1-a^2)]=+1.00\%$. At the lowest non-zero frequency the change is $-0.99\%$. Finite length moves a little power from low to high frequency.

### (f) Noise and beam blur

Independent errors have no cross terms on average, so $\langle|U_k|^2\rangle=N\sigma_n^2$ and their spectrum is flat:

$$P_{\text{noise}}=\sigma_n^2\Delta=(0.5)^2(1)=0.25\ \text{nm}^3 .$$

This is 4.4 times the folded edge spectrum at the Nyquist limit. Without blur, the edge meets the noise where $P_s=\sigma_n^2\Delta$, or

$$\cos\theta=\frac{1+a^2-(\sigma^2/\sigma_n^2)(1-a^2)}{2a}=0.551 .$$

This gives $\theta=0.987$ and $f=\theta/(2\pi\Delta)=0.157$/nm.

Gaussian averaging multiplies the amplitude of a wave by

$$\int_{-\infty}^{\infty}\frac{e^{-r^2/2s^2}}{s\sqrt{2\pi}}e^{2\pi ifr}dr=e^{-(2\pi fs)^2/2},$$

as follows by completing the square in the exponent. The power is multiplied by the square, $B(f)=e^{-(2\pi fs)^2}$. This factor is 0.67 at 0.1/nm and $5\times10^{-5}$ at the Nyquist limit. Blur acts before sampling, so it also suppresses the waves that would be folded. The crossing then follows from $P(f)B(f)=0.25$ nm³, with negligible folded contributions. At $f=0.1157$/nm,

$$P\,B\simeq0.424\times0.590\simeq0.25\ \text{nm}^3 .$$

The edge stands above the noise up to about 0.12/nm, or wavelengths down to about 9 nm. This is less than a quarter of the Nyquist frequency. The crossing is not an absolute barrier: a known noise floor can be subtracted after averaging many records, and the blur can be divided out with a model of the beam. Averaging does not remove the leakage from the finite record, however, and near the Nyquist limit this leakage exceeds the strongly blurred edge spectrum. At the limit itself the leakage is about $5\times10^{-4}$ nm³, against $2\times10^{-6}$ nm³ for the blurred and folded edge, so dividing out the blur gives a far too large result.

A taper, which weights the record smoothly down to zero at its ends, strongly reduces this leakage. The noise still sets a practical limit. For Gaussian fluctuations the power at a grid frequency strictly between zero and the limit scatters from record to record by as much as its mean (at the limit itself, where $U_{N/2}$ is real, by $\sqrt2$ times its mean), so after averaging $M$ records and subtracting the floor the relative error is about $(PB+P_{\text{noise}})/(PB\sqrt M)$. An error of 10% takes about 9000 records at 0.2/nm and about two million at 0.3/nm. Averaging over neighbouring frequencies lowers these numbers, but an error in the assumed beam width remains.

### Relation to a real measurement

The values of $\sigma$, $\xi$, $\sigma_n$ and $s$ are chosen for illustration and do not describe a particular resist or microscope. The exponential covariance and the Gaussian, linear blur are simple models, and a particular resist or edge-finding algorithm may depart from both. Error-free point sampling is also an idealization: with the assumed noise and blur, the edge stands above the noise only up to about 0.12/nm, well below the limit of 0.5/nm set by the pitch. Even without noise and blur, folding would distort the spectrum near that limit, as found in (e). An error in the pitch alone rescales the frequency axis and, through the factor $\Delta$ in $P_k$, the power density. An error in the image magnification rescales $u$ as well. Since $P_k$ is proportional to $\Delta u^2$, a magnification error of 1% then changes $P_k$ at a given index $k$ by about 3%. The frequency axis shifts at the same time, so at a given reported frequency the change for the unblurred edge of (e) is about 3% on the low-frequency plateau but only about 1% where the spectrum falls as $f^{-2}$. If the true pitch is 1% larger than assumed, the spacing becomes 0.000495/nm and the limit 0.495/nm.

## Numbers as computed

```
Sample pitch: 1.0 nm
Number of samples: 2000
Record length: 2000 nm
Frequency spacing 1/L: 0.000500 cycles/nm
Spacing found from wave overlap: 0.00050000 cycles/nm
Frequency spacing, converted: 0.500 cycles/um
Nyquist limit: 0.500 cycles/nm
Highest apparent frequency in scan: 0.500 cycles/nm
Nyquist limit, converted: 500.0 cycles/um
Angular spacing: 0.0031416 rad/nm
Angular Nyquist limit: 3.14159 rad/nm
Longest nonconstant grid wavelength: 2000 nm
Wavelength at Nyquist limit: 2.0 nm
Nonnegative grid frequencies: 1001
Independent real waves: 2000
Spacing with 2001 samples: 0.00049975 cycles/nm
Top grid frequency, 2001 samples: 0.499750 cycles/nm
Half-bin wave, power in each neighbour: 0.4053
Test ripple true frequency: 0.800 cycles/nm
Test ripple apparent frequency: 0.200 cycles/nm
Test ripple true wavelength: 1.250 nm
Test ripple apparent wavelength: 5.000 nm
Test ripple amplitude in and seen: 0.300, 0.300 nm
Rough edge rms sigma: 1.50 nm
Rough correlation length xi: 20.0 nm
Neighbour correlation a: 0.951229
Variance fraction beyond Nyquist: 1.013 %
Unfolded spectrum at Nyquist: 0.02279 nm^3
Folded spectrum at Nyquist: 0.05624 nm^3
Folded/unfolded ratio at Nyquist: 2.4675
Variance fraction lost with mean: 1.980 %
Root of expected variance about mean: 1.4851 nm
Leakage change at lowest frequency: -0.99 %
Leakage change at Nyquist: 1.00 %
Rough detection error rms: 0.50 nm
Detection noise floor: 0.250 nm^3
Noise/folded edge power at Nyquist: 4.45
Edge meets noise, no blur: 0.1571 cycles/nm
Rough beam blur standard deviation: 1.00 nm
Blur power factor at 0.1 cycles/nm: 0.6738
Blur power factor at Nyquist: 5.172e-05
Edge meets noise, with blur: 0.1157 cycles/nm
Wavelength at blurred crossing: 8.65 nm
Spacing if true pitch is 1% larger: 0.00049505 cycles/nm
Nyquist if true pitch is 1% larger: 0.49505 cycles/nm
```
